QUESTION: What does the fourth-order Birch–Murnaghan equation take for granted, and does it matter for NaCl at 25 GPa?

I want the isothermal compression curve of NaCl in the B1 (rock-salt) structure up to 25 GPa. With the Eulerian strain f = ½[(V₀/V)^(2/3) − 1], my equation is

P = 3K₀ f (1+2f)^(5/2) { 1 + (3/2)(K₀′−4) f + (3/2)[K₀K₀″ + (K₀′−4)(K₀′−3) + 35/9] f² }.

I follow one consequence. If I stop one order earlier, the f² coefficient is zero, so K₀″ is no longer free:

K₀K₀″ = −[(K₀′−3)(K₀′−4) + 35/9],

which is −35/9 at K₀′ = 4. But the fourth-order equation also stops somewhere. Which assumption is that, what is the first term it discards, and how many GPa is that term worth at the top of my range?

ANSWER

The assumption is that the free energy, written as a power series in f, has no f⁵ term and no higher ones. Restoring f⁵ adds a term c f³ to your curly bracket, and c contains the third pressure derivative K₀‴. In an ionic model matched to the lattice constant and bulk modulus of NaCl, this term changes the pressure near 25 GPa by −85.8 MPa, or −0.34 %. The derivation follows, then the numbers.

1. Where the assumption enters

Conventions: P and f are positive in compression, T is constant, primes are derivatives with respect to P, and the subscript 0 means P = 0. The order of the equation is the highest power of f in the free energy. The stress is hydrostatic, and the free energy F is smooth around V₀ with K₀ > 0.

Since P vanishes at V₀, the series for F has no linear term. Its coefficients can be named so that the pressure looks simple:

F = F₀ + (9/2)K₀V₀ [ f² + (2a/3) f³ + (b/2) f⁴ + (2c/5) f⁵ + … ].

The definition of f gives df/dV = −(1+2f)^(5/2)/(3V₀). Hence P = −dF/dV becomes

P = 3K₀ f (1+2f)^(5/2) [ 1 + a f + b f² + c f³ + … ].   (1)

Nothing has been cut off yet. The fourth-order equation follows from (1) by setting c and all later coefficients to zero. The third-order equation sets b to zero as well.

2. The coefficients you already have

A convenient operator is D = K d/dP. Because K = −dP/d ln V, it is also

D = −d/d ln V = [(1+2f)/3] d/df.

It generates the pressure derivatives one after another:

K = D P
K′ = D ln K
KK″ = D K′
K²K‴ = D(KK″) − K′·KK″

The last line follows from the product rule, D(KK″) = K(K′K″ + KK‴).

Applying D to (1) gives K = K₀(1+2f)^(5/2) G, with

G = 1 + (2a+7) f + (3b+9a) f² + (4c+11b) f³ + …

Write ln G = s₁f + s₂f² + s₃f³ + … Expanding the logarithm gives

s₁ = 2a + 7
s₂ = 3b − 5a − 2a² − 49/2

and K′ = D ln K becomes

K′ = (1/3)[ 5 + s₁ + 2(s₁+s₂) f + (4s₂+3s₃) f² + … ].   (2)

At f = 0 this reads K₀′ = 4 + 2a/3, so a = (3/2)(K₀′−4). One more application of D gives K₀K₀″ = (2/9)(s₁+s₂), that is

K₀K₀″ = (2/3)b − (2/3)a − (4/9)a² − 35/9.

Inserting a turns this into

K₀K₀″ = (2/3)b − [(K₀′−3)(K₀′−4) + 35/9].   (3)

Solved for b, this is your f² coefficient. With b = 0 it is your implied K₀″.

Neither a nor b involves c. Dropping the assumption therefore leaves the terms you have unchanged, provided K₀, K₀′ and K₀″ are the true derivatives at P = 0. What changes is that the bracket continues.

3. The first correction

To find c, take one more derivative. Applying D twice to (2) and setting f = 0 gives

27(K₀²K₀‴ + K₀′K₀K₀″) = 4s₁ + 12s₂ + 6s₃.   (4)

The f³ coefficient of G, expressed through its logarithm, gives a second relation:

4c + 11b = s₃ + s₁s₂ + s₁³/6.   (5)

Let x = K₀′ − 4. Then s₁ = 3x + 7 and s₂ = (9/2)K₀K₀″ − 3x − 7, while b follows from (3). Taking s₃ from (4), inserting it in (5) and collecting powers of x yields

c = (9/8)K₀²K₀‴ + (3/2)(3x+4)K₀K₀″ + (27x³ + 36x² + 114x − 280)/24.   (6)

The first correction to the fourth-order pressure, at a given volume, is therefore

ΔP = 3K₀ c f⁴ (1+2f)^(5/2).   (7)

Equation (6) also shows what the fourth-order equation implies. Just as b = 0 fixes K₀″, c = 0 fixes K₀‴:

K₀²K₀‴ = −(4/3)(3x+4)K₀K₀″ − (27x³ + 36x² + 114x − 280)/27.

As a check, take a = b = c = 0. Then x = 0 and K₀K₀″ = −35/9, and the formula gives K₀²K₀‴ = 280/9.

4. A model that supplies K₀‴

The size of ΔP depends on K₀‴, so a compression law is needed that does not itself assume c = 0. I use a static Born–Mayer crystal in the B1 structure. Its premises are full charges ±e on the ions, a repulsion that decays exponentially with the nearest-neighbour distance r, and no vibrational free energy. Per ion pair,

U(r) = −A/r + B exp(−r/ρ),   A = M e²/(4πε₀),   V = 2r³.

M is the Madelung constant of the rock-salt arrangement. Benson's sum gives it as

M = 12π Σ sech²[(π/2)√(m²+n²)],   m and n over the positive odd integers,

so M = 1.74756.

Put z = r/r₀ and λ = r₀/ρ. The condition P = 0 at r₀ fixes B, and differentiation with respect to volume gives

K₀ = A(λ−2)/(18r₀⁴)
P = [3K₀/(λ−2)] [ exp(λ(1−z))/z² − 1/z⁴ ].   (8)

So r₀ and K₀ determine everything. The inputs are compiled values at 300 K:

• lattice constant 5.64 Å (listed by Wikipedia), so r₀ = 2.82 Å;
• C₁₁ = 49.5 GPa and C₁₂ = 13.11 GPa (X. Wang et al. 2016).

I assign these to the model crystal at P = 0. For a cubic crystal K₀ = (C₁₁+2C₁₂)/3, which gives K₀ = 25.24 GPa and hence λ = 9.126. All results below belong to this model; they are not measurements on NaCl.

To compare (8) with (1), use z = (1+2f)^(−1/2). The two pressures agree if

f(1 + a f + b f² + c f³ + …) = [z³ exp(λ(1−z)) − z]/(λ−2).

Expanding the right-hand side in f gives

a = (λ² − 9λ + 12)/[2(λ−2)]
b = (λ³ − 18λ² + 87λ − 90)/[6(λ−2)]
c = (λ⁴ − 30λ³ + 285λ² − 975λ + 840)/[24(λ−2)]

Numerically, a = 0.923, b = −0.821 and c = −1.09. The corresponding pressure derivatives are

K₀′ = 4.62
K₀K₀″ = −5.43
K₀²K₀‴ = 48.4

For comparison, third-order truncation with the same K₀′ would imply K₀K₀″ = −4.88. Fourth-order truncation with the same K₀′ and K₀K₀″ would imply K₀²K₀‴ = 49.4.

The three terms of (6) are 54.4, −47.6 and −7.91. They largely cancel, and c is what remains. A large K₀‴ therefore does not by itself mean a large correction: what counts is its distance from the value that the fourth-order equation implies.

5. How large is it up to 25 GPa?

For each pressure I solve (8) for f. At that same f I evaluate the third- and fourth-order equations with the model's own K₀, K₀′ and K₀″. No coefficient is refitted, so the differences come from truncation alone. The last three columns are in MPa.

P (GPa) | f | model − third order | model − fourth order | ΔP from (7)
5 | 0.0499 | −10.3 | −0.549 | −0.651
10 | 0.0837 | −58.2 | −4.50 | −6.00
25 | 0.152 | −474 | −50.6 | −85.8

All differences are negative: at a given volume, both truncated equations put the model's pressure too high.

ΔP is the leading part of the fourth column, not the whole of it. If d is the next coefficient in the bracket, then

(model − fourth order)/ΔP = 1 + (d/c) f + …

which tends to 1 as f → 0. In the table this ratio is 0.843 at 5 GPa and 0.589 at 25 GPa. So at the top of your range the first correction has the right sign but overshoots. Adding it still brings the equation closer to the model at all three pressures.

The same error can be read as a volume. Solved at P = 25 GPa, the fourth-order equation gives V/V₀ = 0.67189, while the model gives 0.67161. The truncated equation makes the crystal too large by 0.042 %.

6. The bulk modulus feels it more

Apply D to (7). The correction to the bulk modulus at a given volume is

ΔK = K₀ c f³ (4+13f)(1+2f)^(5/2).

The extra derivative has lowered the leading power from f⁴ to f³. At the model's volume for 25 GPa, ΔK = −1.13 GPa. The model's bulk modulus there is 119 GPa, so this is −0.94 %, against −0.34 % for the pressure. The full difference, model minus fourth order, is −0.584 GPa. Here too the first correction overshoots.

7. What it does to a K₀″ obtained from compression data

So far K₀″ was the true derivative at P = 0. Suppose instead that K₀ and K₀′ are known and K₀″ is chosen so that the fourth-order equation passes through one point (f, P). The f² term must then absorb everything after it:

b(apparent) = b + c f + d f² + …

By (3), the apparent K₀K₀″ is shifted by

δ(K₀K₀″) = (2/3) c f + …

For the point at 25 GPa the leading term is −0.111. The full shift, obtained by solving the fourth-order equation for K₀″, is −0.0653. The apparent K₀K₀″ is then −5.50, against the true −5.43 of the model. The equation reproduces the chosen point exactly, but its K₀″ is no longer the curvature of K(P) at zero pressure.

8. Using another K₀‴

If you have your own K₀‴, put it into (6) and (7). With K₀, K₀′ and K₀″ held fixed, the sensitivity at a given volume is

∂P/∂(K₀²K₀‴) = (27/8) K₀ f⁴ (1+2f)^(5/2).

At f = 0.152 this equals 88.2 MPa per unit of K₀²K₀‴. The model value differs from the one implied by c = 0 by −0.973, and the product of these two numbers is the ΔP of −85.8 MPa in the last row of the table.

So, for the model crystal at 25 GPa, ending the series after f⁴ costs 50.6 MPa in pressure. Ending it one order earlier, with the implied K₀″, costs 474 MPa.